\section*{Matthiessen's Rule and Diffuse Boundary Scattering in a Thick Circular Wire}

\section*{Problem}

A long circular wire of diameter $D$ carries heat along its axis $z$ under a small, uniform temperature gradient $T'=dT/dz$. The carriers are gray phonons: all have the same speed $v$ and the same bulk mean free path $\Lambda$, and their velocities are isotropic. Collisions in the bulk destroy the heat current. The side wall is adiabatic and diffuse, so the energy that reaches it is sent back isotropically. Let $C$ be the heat capacity per volume, $k$ the wire conductivity, $k_0$ the bulk conductivity, and
\[
K=\frac{\Lambda}{D},\qquad F(K)=\frac{k}{k_0}.
\]

\begin{enumerate}
\item Solve the linearized Boltzmann equation and reduce $F(K)$ to an integral over chords of the cross-section.
\item Find the thin-wire limit $K\to\infty$, and from it the effective mean free path set by the wall alone (the Casimir length).
\item Matthiessen's rule adds the inverse of this length to $1/\Lambda$. Show that for a thick wire, $K\to0$, the rule overestimates the leading reduction of the conductivity by one third.
\item Explain the factor by comparing how often phonons hit the wall with how often the heat current does. How far does the overestimate persist at finite $K$?
\item Evaluate both results for a SiC wire with $D=1000$ nm at 300 K, taking the rough values $\Lambda=100$ nm, $v=8000$ m/s and an acoustic cutoff temperature of 900 K. Estimate the main effects that the gray, diffuse model leaves out.
\end{enumerate}

\section*{Solution}

\subsection*{1. Boltzmann equation and chord integral}

Let $\mathbf n$ be the direction of travel, $\theta$ its angle to the axis, and $n_z=\cos\theta$. Write the phonon energy per volume and solid angle, up to a constant, as
\begin{equation}
e(\mathbf r,\mathbf n)=\frac{C}{4\pi}\left[T(z)-T'h(\mathbf r,\mathbf n)\right].
\end{equation}
The function $h$ has the dimension of length and, for a uniform gradient, does not depend on $z$. In the steady state, relaxation towards the local equilibrium $CT/4\pi$ gives
\[
v\,\mathbf n\cdot\nabla e=-\frac{v}{\Lambda}\left(e-\frac{CT}{4\pi}\right).
\]
The left side is $(Cv/4\pi)T'(n_z-\mathbf n\cdot\nabla h)$ and the right side is $(Cv/4\pi)T'h/\Lambda$. Hence
\begin{equation}
\mathbf n\cdot\nabla h+\frac{h}{\Lambda}=n_z .
\label{eq:bte}
\end{equation}

At the wall the outgoing $h$ is the same for all outgoing directions. Since no net heat crosses the wall, it equals the flux-weighted average of the incoming $h$. We look for a solution that is odd in $n_z$. The average then vanishes, and phonons leave the wall with $h=0$. The source in \eqref{eq:bte} is odd too, so the choice is consistent. It also makes the angular average of $h$ zero, so bulk collisions conserve energy with a temperature that is uniform over the cross-section.

Let $s$ be the distance back to the wall, measured in the cross-section along the projected direction of travel. The path length in three dimensions is $\ell=s/\sin\theta$. Along the path, \eqref{eq:bte} reads $dh/d\ell+h/\Lambda=n_z$ with $h(0)=0$, so
\begin{equation}
h=\Lambda n_z\left[1-e^{-s/(\Lambda\sin\theta)}\right].
\end{equation}

The axial heat flux is
\[
v\int n_z e\,d\Omega=-\frac{CvT'}{4\pi}\int n_zh\,d\Omega .
\]
In the bulk $h=\Lambda n_z$ and $\int n_z^2d\Omega=4\pi/3$, which gives $k_0=Cv\Lambda/3$. Averaging over the area $A=\pi D^2/4$ and dividing by $k_0$ gives
\begin{equation}
F=\frac{3}{4\pi A}\int dA\int d\Omega\;n_z^2
\left[1-e^{-s/(\Lambda\sin\theta)}\right].
\label{eq:F}
\end{equation}
The term 1 in the bracket integrates to 1, so the exponential term is the reduction $1-F$.

For a fixed projected direction, cut the circle into parallel chords. A chord at offset $y=(D/2)\sin\alpha$ has length $c=D\cos\alpha$, and $dy=(D/2)\cos\alpha\,d\alpha$ with $-\pi/2<\alpha<\pi/2$. With $\lambda=\Lambda\sin\theta$,
\begin{align}
\int dA\,e^{-s/\lambda}
&=\int dy\int_0^{c}ds\,e^{-s/\lambda}
=\lambda\int dy\left(1-e^{-c/\lambda}\right)\notag\\
&=\lambda D\left[1-J(\lambda/D)\right],\\
J(\varepsilon)&=\int_0^{\pi/2}\cos\alpha\;e^{-\cos\alpha/\varepsilon}\,d\alpha .
\end{align}
The two halves of the range of $\alpha$ are equal, which cancels the factor $1/2$ in $dy$. By the symmetry of the circle the result is the same for every azimuth, so the azimuthal integral gives $2\pi$:
\begin{align}
1-F&=\frac{3}{4\pi A}\,2\pi\int_0^\pi \sin\theta\cos^2\theta\;
\Lambda\sin\theta\,D\,[1-J(K\sin\theta)]\,d\theta\notag\\
&=\frac{6K}{\pi}\int_0^\pi\sin^2\theta\cos^2\theta\,
[1-J(K\sin\theta)]\,d\theta ,
\label{eq:chord}
\end{align}
because $3\Lambda D/(2A)=6K/\pi$. Only ratios of lengths enter, so the formula is the same in atomic and in engineering units.

\subsection*{2. Thin wire and the Casimir length}

For $\Lambda\gg D$ the exponent in \eqref{eq:F} is small except for directions close to the axis. Replace $1-e^{-x}$ by $x$. Since $1-e^{-x}\le x$ and the integral of $x$ computed below is finite, the near-axial directions do not spoil the limit. The integral over the cross-section is
\[
\int s\,dA=\int\frac{c^2}{2}\,dy
=\frac{D^3}{4}\int_{-\pi/2}^{\pi/2}\cos^3\alpha\,d\alpha
=\frac{D^3}{4}\cdot\frac43=\frac{D^3}{3},
\]
and the angular integral is
\[
\int\frac{n_z^2}{\sin\theta}\,d\Omega=2\pi\int_0^\pi\cos^2\theta\,d\theta=\pi^2 .
\]
Therefore
\begin{equation}
F\to\frac{3}{4\pi A}\cdot\frac{\pi^2}{\Lambda}\cdot\frac{D^3}{3}
=\frac{\pi D^3}{4A\Lambda}=\frac{D}{\Lambda}=\frac1K .
\end{equation}
Then $k\to CvD/3$, which is the bulk formula with $\Lambda$ replaced by $D$. The Casimir length of a diffuse circular wire is its diameter. At $K=1000$ the integral gives $KF=0.997$.

\subsection*{3. Thick wire and the factor of one third}

For small $\varepsilon$ the integral $J$ comes from chords close to the rim, where $\cos\alpha$ is small. Put $u=\cos\alpha$, so that $d\alpha=-du/\sqrt{1-u^2}$:
\[
J(\varepsilon)=\int_0^1\frac{u\,e^{-u/\varepsilon}}{\sqrt{1-u^2}}\,du .
\]
Expand $1/\sqrt{1-u^2}=1+u^2/2+\dots$ and extend the upper limit to infinity, at an exponentially small cost. With $\int_0^\infty u^me^{-u/\varepsilon}du=m!\,\varepsilon^{m+1}$,
\begin{equation}
J(\varepsilon)=\varepsilon^2+3\varepsilon^4+O(\varepsilon^6).
\end{equation}
Here $\varepsilon=K\sin\theta\le K$, so the expansion may be inserted in \eqref{eq:chord} for all $\theta$. The angular integrals follow from $\cos^2\theta=1-\sin^2\theta$ and the integrals of $\sin^2\theta$, $\sin^4\theta$, $\sin^6\theta$, $\sin^8\theta$ over $(0,\pi)$, which are $\pi/2$, $3\pi/8$, $5\pi/16$, $35\pi/128$:
\begin{align}
\int_0^\pi\sin^2\theta\cos^2\theta\,d\theta&=\frac{\pi}{2}-\frac{3\pi}{8}=\frac{\pi}{8},\notag\\
\int_0^\pi\sin^4\theta\cos^2\theta\,d\theta&=\frac{3\pi}{8}-\frac{5\pi}{16}=\frac{\pi}{16},\notag\\
\int_0^\pi\sin^6\theta\cos^2\theta\,d\theta&=\frac{5\pi}{16}-\frac{35\pi}{128}=\frac{5\pi}{128}.\notag
\end{align}
Hence
\begin{align}
F&=1-\frac{6K}{\pi}\left[\frac{\pi}{8}-\frac{\pi}{16}K^2
-\frac{15\pi}{128}K^4+\dots\right]\notag\\
&=1-\frac34K+\frac38K^3+\frac{45}{64}K^5+O(K^7).
\label{eq:thick}
\end{align}

Matthiessen's rule with the length $D$ reads $1/\Lambda_{\rm eff}=1/\Lambda+1/D$, so
\begin{equation}
F_{\rm M}=\frac{\Lambda_{\rm eff}}{\Lambda}=\frac{1}{1+K}=1-K+K^2-\dots
\end{equation}
Its leading reduction is $K$, whereas the Boltzmann equation gives $3K/4$. The relative excess is
\begin{equation}
\frac{K-\tfrac34K}{\tfrac34K}=\frac13 ,
\end{equation}
as was to be shown. The one third refers to the reduction. The error of the conductivity itself is $-K/4$ to first order and vanishes for a very thick wire.

\subsection*{4. Origin of the factor, and its range}

In an isotropic gas of $N$ phonons per volume, $Nv/4$ phonons strike unit wall area per unit time. The wire has the ratio of perimeter to area $P/A=\pi D/(\pi D^2/4)=4/D$. A phonon therefore hits the wall on average
\[
\frac14\cdot\frac4D=\frac1D
\]
times per unit path. For the circle this equals the inverse Casimir length, which is the rate that Matthiessen's rule adds to $1/\Lambda$. The equality does not hold for every shape. For a square of side $a$ the hit rate $P/(4A)$ is $1/a$, but the Casimir length is $1.115a$, and the leading overestimate is then about 20\% instead of one third.

The reduction of the heat current weights the phonons differently. Near the wall of a thick wire, let $x$ be the depth below the surface and $n_x>0$ the inward component of $\mathbf n$. For $\Lambda\ll D$ the wall is locally flat, and the exponential in \eqref{eq:F} becomes $e^{-x/(\Lambda n_x)}$. Its integral over depth is $\Lambda n_x$, so to first order
\begin{equation}
1-F=\Lambda\,\frac{P}{A}\,\frac{3}{4\pi}\int_{n_x>0}n_x n_z^2\,d\Omega .
\end{equation}
Take $x$ as polar axis, with polar angle $\vartheta$ and azimuth $\phi$, so that $n_x=\cos\vartheta$ and $n_z=\sin\vartheta\cos\phi$. The azimuthal integral of $\cos^2\phi$ is $\pi$, and $\int_0^{\pi/2}\cos\vartheta\sin^3\vartheta\,d\vartheta=1/4$. Then
\begin{equation}
1-F=\Lambda\cdot\frac4D\cdot\frac{3}{4\pi}\cdot\frac{\pi}{4}
=\Lambda\cdot\frac{3}{4D}.
\end{equation}
This is $\Lambda$ times a wall-hit rate in which each phonon counts with weight $3n_z^2$, whose average over all directions is 1. Phonons that carry much heat along the wire travel nearly parallel to the wall and meet it less often. The rate for the current is $3/(4D)$, and the rule uses $1/D$.

A simulated random walk of phonons with diffuse walls at $K=0.2$ gives 1.00 for the plain hit rate and 0.75 for the weighted one, both in units of $1/D$. These two rates are properties of an isotropic gas and are the same at any $K$. The weighted rate fixes the reduction only to first order in $K$. The same walk gives $F=0.854$, with a sampling error of order 0.001. The chord integral gives 0.853 and Matthiessen's rule 0.833.

At finite $K$ the ratio of the two reductions is
\begin{equation}
R=\frac{1-F_{\rm M}}{1-F}
=\frac{K-K^2+\dots}{\tfrac34K-\tfrac38K^3+\dots}
=\frac43\left(1-K+O(K^2)\right).
\end{equation}
It falls quickly, because $F_{\rm M}$ has a term in $K^2$ and $F$ has none. Numerical values are:
\begin{center}
\begin{tabular}{cccc}
$K$ & $F$ & $F_{\rm M}$ & $R$\\
0.01 & 0.9925 & 0.9901 & 1.320\\
0.10 & 0.9254 & 0.9091 & 1.218\\
0.50 & 0.6746 & 0.6667 & 1.025\\
1.00 & 0.4929 & 0.5000 & 0.986\\
10.0 & 0.0873 & 0.0909 & 0.996
\end{tabular}
\end{center}
The curves cross at $K=0.70$. For the larger tabulated $K$ the rule slightly underestimates the reduction. Using $4D/3$ as the wall length would repair the thick limit, but for a thin wire it would give $F\to4D/(3\Lambda)$, a conductivity one third too large. No constant wall length in Matthiessen's rule satisfies both limits.

\subsection*{5. A SiC wire}

\textbf{Gray result.} The bulk conductivity follows from a Debye model of three acoustic branches with cutoff temperature $T_c=900$ K and cutoff wave number $q_c=k_BT_c/(\hbar v)$. With $x$ now denoting frequency divided by cutoff frequency,
\begin{equation}
C=\frac{3k_Bq_c^3}{2\pi^2}\int_0^1x^2w(x)\,dx,\qquad
w(x)=\left(\frac{y}{\sinh y}\right)^2,\quad y=\frac{xT_c}{2T},
\end{equation}
where $w$ is the heat capacity of a mode in units of $k_B$. At 300 K this gives $C=1.48$ MJ/(m$^3$\,K), and
\[
k_0=\tfrac13Cv\Lambda=\tfrac13(1.48\times10^6)(8000)(1.00\times10^{-7})
\approx395\ \mathrm{W/(m\,K)} .
\]
With $K=100/1000=0.1$, the series \eqref{eq:thick} gives
\[
F=1-0.0750+0.0004=0.9254,\qquad F_{\rm M}=\frac1{1.1}=0.9091 .
\]
The wire conductivity is 365 W/(m\,K) from the Boltzmann equation and 359 W/(m\,K) from Matthiessen's rule. The reductions are 7.46\% and 9.09\%. The rule overestimates the reduction by 22\% of its value, not by 33\%, since $K=0.1$ is not yet in the limit. Relative to the conductivity the error is below 2\%.

\textbf{Spread of mean free paths.} Real phonons are not gray. As a simple model let $\Lambda(x)=\Lambda_c/x^2$, with long-wavelength phonons travelling farthest, and keep $C$, $v$ and $k_0$ fixed. Equal $k_0$ requires
\[
\Lambda_c\int_0^1w\,dx=\Lambda\int_0^1x^2w\,dx ,
\]
which gives $\Lambda_c=27.5$ nm. Each frequency contributes to $k_0$ in proportion to $x^2w\Lambda(x)\propto w$, so
\begin{equation}
1-F_{\rm spec}=\frac{\int_0^1w(x)\left[1-F\!\left(\Lambda_c/(Dx^2)\right)\right]dx}{\int_0^1w(x)\,dx}.
\end{equation}
The result is a reduction of 26.5\%, or a wire conductivity of about 290 W/(m\,K). Matthiessen's rule, applied at each frequency, gives 27.3\%, which is too large by 3\% of the reduction.

The thick-wire law itself changes. Inserting $1-F\approx3K/4$ at each frequency would give $\int dx/x^2$, which diverges at small $x$. Put instead $x=\xi\sqrt{\Lambda_c/D}$. For large $D$ the important $x$ are small, where $w\approx1$, and
\begin{equation}
1-F_{\rm spec}\approx\sqrt{\frac{\Lambda_c}{D}}\;
\frac{\int_0^\infty\left[1-F(1/\xi^2)\right]d\xi}{\int_0^1w\,dx}.
\end{equation}
The integral over $\xi$ converges, because its integrand tends to 1 at small $\xi$ and falls as $3/(4\xi^2)$ at large $\xi$. The reduction scales as $D^{-1/2}$. Between diameters 100 and 10\,000 times that of the example it falls by a factor 9.9, against 10 from this law. The integral covers all values of $K$, including those where the rule errs in the opposite direction, so the factor $4/3$ does not carry over. The integral is 1.478, against $\pi/2$ for the rule, so the ratio tends to 1.06. These results depend on the assumed exponent: at the same $k_0$ and $D=1000$ nm, $\Lambda\propto x^{-3/2}$ would give a reduction of about 15\%, and $\Lambda\propto1/x$ only about 10\%.

\textbf{Partly specular walls.} For a wall of rms roughness $\eta$, a simple estimate of the specular fraction is $p=\exp(-4q^2\eta^2\mu^2)$, with $q$ the wave number and $\mu$ the cosine of the angle to the wall normal. A phonon reflected specularly keeps its $h$, so to first order in $K$ the reduction is multiplied by $1-\langle p\rangle$. The average carries the weight $n_xn_z^2$ found above, which is proportional to $\mu(1-\mu^2)$ after averaging over azimuth. For $\eta=1$ nm and a typical wavelength of 0.60 nm, $\langle p\rangle=0.0045$, which is negligible for such phonons. For the phonons of the spectral model whose mean free path equals $D$, the wavelength is 2.6 nm and the same average gives 0.08. The first-order weight is only indicative for them. With $p$ included at each frequency and angle, the spectral reduction falls from 26.5\% to about 23\%. For still longer waves $p$ rises towards 1. The $D^{-1/2}$ law above assumes fully diffuse walls at every frequency, so for very thick wires it holds only if the roughness is not small compared with the wavelength of the phonons whose mean free path is about $D$. For $\eta=1$ nm this condition fails at the large diameters used above. There $1-p\propto x^2$ at small $x$ removes the divergence of $\int dx/x^2$, and the reduction falls nearly as $1/D$.

\textbf{Temperature and length.} If $\Lambda\propto1/T$, as is roughly expected for phonon--phonon scattering at high temperature, then $\Lambda=75$ nm at 400 K and the gray reduction falls to 5.6\%. These temperatures are well below the cutoff, however, and $C$ still rises by 19\% between them. The model bulk conductivity would then fall only as about $T^{-0.4}$, more slowly than in good SiC crystals. A bulk conductivity falling as $T^{-1.2}$ to $T^{-1.5}$ would imply $\Lambda$ of 60 to 55 nm and a reduction of 4.5 to 4.1\%. For a wire 100 $\mu$m long, end effects in the gray model are expected to be of order $\Lambda/L=0.001$. In the spectral model with partly specular walls, long waves travel much farther, and a rough estimate gives nearly 0.01. Both are small beside the wall effect.

\textbf{Comparison with real wires.} Good SiC crystals conduct several hundred W/(m\,K) near room temperature, so the bulk value found here is realistic. This supports only the product $Cv\Lambda$. The separate inputs are rough, and the third figure of the conductivities serves only to compare the two formulas. The gray assumption is the one that matters most among the effects sized here: in the spectral model with $\Lambda\propto1/x^2$, relaxing it raises the reduction from 7.5\% to 26.5\%, far more than the 1.6 percentage points that separate Matthiessen's rule from the gray Boltzmann result. Defects in a real wire would shorten the mean free paths and lower the conductivity further. Elastic anisotropy, heat carried by optical phonons and collisions that conserve phonon momentum are also left out, and their size is not estimated here. The remaining values are in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
thick slope (1-F)/K at K=0.01: 0.74996
same slope, area quadrature, K=0.05: 0.74906
cubic coefficient estimate at K=0.05: 0.3768
thin limit K*F at K=1000: 0.9970
ratio of reductions at K=0.0001: 1.3332
K, F, Matthiessen, ratio of reductions (Matthiessen/true):
   0.01  0.99250  0.99010  1.3202
   0.05  0.96255  0.95238  1.2714
   0.10  0.92538  0.90909  1.2183
   0.20  0.85330  0.83333  1.1361
   0.50  0.67464  0.66667  1.0245
   1.00  0.49286  0.50000  0.9859
   2.00  0.32086  0.33333  0.9816
  10.00  0.08726  0.09091  0.9960
curves cross at K = 0.701
random walk F at K=0.2: 0.8536
random walk F at K=2.0: 0.3213
wall hits per path, times D (K=0.2): 0.9999
same, weighted by 3 n_z^2 (K=0.2): 0.7490
SiC wire: D = 1000 nm, mfp = 100 nm, K = 0.10
speed = 8000 m/s, T = 300 K, cutoff = 900 K
acoustic heat capacity: 1.481 MJ/(m^3 K)
bulk conductivity: 395.0 W/(m K)
wire conductivity, Boltzmann: 365.5 W/(m K)
wire conductivity, Matthiessen: 359.1 W/(m K)
reduction, Boltzmann: 7.462 %
reduction, Matthiessen: 9.091 %
leading reductions 3K/4 and K: 7.50 % and 10.00 %
spectral model: mfp at cutoff = 27.5 nm
spectral reduction, Boltzmann: 26.51 %
spectral reduction, Matthiessen: 27.34 %
spectral ratio Matthiessen/Boltzmann: 1.0316
spectral reduction at 100 D over that at 10000 D: 9.875
roughness: 1.0 nm
typical wavelength: 0.598 nm
mean specularity, typical phonon: 0.0045
wavelength of phonons with mfp = D: 2.57 nm
mean specularity, phonons with mfp = D: 0.0803
gray reduction at 400 K (mfp ~ 1/T): 5.609 %
mfp/length for a 100 um wire: 0.0010
\end{verbatim}
